# Sheet resistance of a square film from van der Pauw readings: test program

```python
# Result under test: a uniform isotropic square film with small corner contacts
# has sheet resistance Rs = pi*R/ln(2) when both van der Pauw readings equal R.
# Corners in order: A=(0,0), B=(1,0), C=(1,1), D=(0,1), in units of the side.
# Reading 1: current in at A, out at B; voltage V_D - V_C, divided by current.
# Reading 2: current in at B, out at C; voltage V_A - V_D, divided by current.
# Numerical readings below are in units of Rs; w is a half-plane coordinate.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def corner_readings(n, sxx=1.0, syy=1.0, sxy=0.0, pad=0, disc=0.0,
                    disc_sigma=1.0):
    """Bilinear finite elements; pad is in cells, disc is diameter/side."""
    label = np.full((n + 1, n + 1), -1, dtype=int)
    label[:pad + 1, :pad + 1] = 0
    label[n - pad:, :pad + 1] = 1
    label[n - pad:, n - pad:] = 2
    label[:pad + 1, n - pad:] = 3
    free = label < 0
    label[free] = 4 + np.arange(free.sum())
    cells = np.stack([label[:-1, :-1], label[1:, :-1],
                      label[1:, 1:], label[:-1, 1:]], axis=-1).reshape(-1, 4)
    kxx = np.array([[2, -2, -1, 1], [-2, 2, 1, -1],
                    [-1, 1, 2, -2], [1, -1, -2, 2]]) / 6
    kyy = np.array([[2, 1, -1, -2], [1, 2, -2, -1],
                    [-1, -2, 2, 1], [-2, -1, 1, 2]]) / 6
    kxy = np.array([[1, 0, -1, 0], [0, -1, 0, 1],
                    [-1, 0, 1, 0], [0, 1, 0, -1]]) / 2
    element = sxx * kxx + syy * kyy + sxy * kxy
    centre = (np.arange(n) + 0.5) / n - 0.5
    radius = np.hypot(centre[:, None], centre[None, :])
    scale = np.where(radius < disc / 2, disc_sigma, 1.0).ravel()
    rows = np.repeat(cells, 4, axis=1).ravel()
    cols = np.tile(cells, (1, 4)).ravel()
    data = (scale[:, None] * element.ravel()[None, :]).ravel()
    size = label.max() + 1
    matrix = coo_matrix((data, (rows, cols)), shape=(size, size)).tocsc()
    source = np.zeros((size - 1, 2))   # the last free node is grounded
    source[0, 0], source[1, 0] = 1, -1
    source[1, 1], source[2, 1] = 1, -1
    v = splu(matrix[:-1, :-1].tocsc(),
             permc_spec="MMD_AT_PLUS_A").solve(source)
    return v[3, 0] - v[2, 0], v[0, 1] - v[3, 1], v[0, 0] - v[1, 0]


def series_reading(stretch=1):
    """Separated solution; stretch = sqrt(sigma_x/sigma_y)."""
    return 8 / mp.pi * mp.fsum(1 / (k * mp.sinh(k * mp.pi * stretch))
                               for k in range(1, 80, 2))


ratio = mp.log(2) / mp.pi

# The half-plane map has equal adjacent sides.
side = mp.quad(lambda t: 1 / mp.sqrt(t * (1 - t * t)), [0, 0.5, 1])
next_side = mp.quad(lambda t: 1 / mp.sqrt(t * (t * t - 1)), [1, 2, mp.inf])
assert abs(side - next_side) < 1e-6  # endpoint singularities limit precision

# Mapped logarithmic potential against the separated solution in the square.
w = mp.mpc(0.4, 0.7)
z = mp.quad(lambda t: 1 / (mp.sqrt(t) * mp.sqrt(1 - t) * mp.sqrt(1 + t)),
            [0, w]) / side
assert 0 < z.real < 1 and 0 < z.imag < 1
phi_map = -(mp.log(abs(w)) - mp.log(abs(w - 1))) / mp.pi - ratio / 2
phi_series = mp.fsum(4 * mp.cosh(k * mp.pi * (1 - z.imag))
                     * mp.cos(k * mp.pi * z.real)
                     / (k * mp.pi * mp.sinh(k * mp.pi))
                     for k in range(1, 160, 2))
assert abs(phi_map - phi_series) < 1e-6

# Series and finite elements against the closed result.
series = series_reading()
assert abs(series - ratio) < 1e-13
one_term = 8 / (mp.pi * mp.sinh(mp.pi))
two_terms = one_term + 8 / (3 * mp.pi * mp.sinh(3 * mp.pi))
assert abs(two_terms / ratio - 1) < 1e-5
n = 120
r1, r2, _ = corner_readings(n)
assert abs(r1 / float(ratio) - 1) < 1e-3  # finite grid spacing
assert abs(r2 / float(ratio) - 1) < 1e-3

# Finite equipotential pads: 1 mm and 2 mm on a 10 mm side.
p1, p1b, two_terminal = corner_readings(n, pad=n // 10)
p2, p2b, _ = corner_readings(n, pad=n // 5)
assert abs(p1 - p1b) < 1e-8 and abs(p2 - p2b) < 1e-8
assert p2 < p1 < r1
pad_growth = (r1 - p2) / (r1 - p1)
assert 10 < pad_growth < 25  # leading fourth power, plus higher terms

# A centred defect changes the readings but leaves them equal.
d1, d2, _ = corner_readings(n, disc=0.3, disc_sigma=0.5)
assert abs(d1 - d2) < 1e-8
assert abs(d1 / r1 - 1) > 1e-3

# Anisotropy, with the geometric-mean sheet resistance held at one.
anisotropy = 1.2
stretch = np.sqrt(anisotropy)
e1, e2, _ = corner_readings(n, sxx=stretch, syy=1 / stretch)
s1, s2 = series_reading(stretch), series_reading(1 / stretch)
assert abs(e1 / float(s1) - 1) < 1e-3
assert abs(e2 / float(s2) - 1) < 1e-3
assert e2 > 1.1 * e1
assert abs(mp.exp(-mp.pi * s1) + mp.exp(-mp.pi * s2) - 1) < 1e-12
g1, g2, _ = corner_readings(n, sxx=(stretch + 1 / stretch) / 2,
                            syy=(stretch + 1 / stretch) / 2,
                            sxy=(stretch - 1 / stretch) / 2)
assert abs(g1 - g2) < 1e-8
assert abs(g1 / float(ratio) - 1) < 1e-3

# Worked example: chosen values in the regime of graphene on oxidised silicon.
reading = 1000.0                 # ohm
current = 10e-6                  # A
length = 10e-3                   # m
density = 1e16                   # m^-2
temperature = 300.0              # K
fermi_velocity = 1e6             # m/s, rough
oxide_thickness = 300e-9         # m
oxide_conductivity = 1.4         # W/(m K), rough
sheet = reading * np.pi / np.log(2)
assert abs(reading / r1 / sheet - 1) < 1e-3
mobility = 1 / (const.e * density * sheet)
k_fermi = np.sqrt(np.pi * density)
mean_path = const.hbar * k_fermi * mobility / const.e
fermi_energy = const.hbar * fermi_velocity * k_fermi / const.e
thermal_energy = const.k * temperature / const.e
power = current**2 * sheet * two_terminal
oxide_drop = power * oxide_thickness / (oxide_conductivity * length**2)
assert mean_path < 1e-3 * length
assert fermi_energy > 3 * thermal_energy
assert oxide_drop < 1e-3

print(f"Each measured reading: {reading/1e3:.3f} kilohm")
print(f"Drive current: {current*1e6:.1f} microampere")
print(f"Measured voltage: {reading*current*1e3:.2f} mV")
print(f"ln 2: {np.log(2):.6f}")
print(f"Factor pi/ln 2: {np.pi/np.log(2):.6f}")
print(f"Sheet resistance: {sheet/1e3:.4f} kilohm per square")
print(f"Reading/Rs, closed result: {float(ratio):.8f}")
print(f"Reading/Rs, one series term: {float(one_term):.8f}")
print(f"Reading/Rs, two series terms: {float(two_terms):.8f}")
print(f"Reading 1/Rs, finite elements: {r1:.6f}")
print(f"Reading 2/Rs, finite elements: {r2:.6f}")
print(f"Finite-element cells per side: {n}")
print(f"Mapped side length: {float(side):.6f} (dimensionless)")
print(f"Film side: {length*1e3:.1f} mm")
print(f"Chosen carrier density: {density/1e4:.2e} cm^-2")
print(f"Inferred mobility: {mobility*1e4:.0f} cm2/Vs")
for width, value in ((1, p1), (2, p2)):
    print(f"Pad side: {width} mm")
    print(f"  Rs correction at fixed reading: {100*(r1/value-1):+.3f} %")
print(f"Pad effect growth, 1 to 2 mm: {pad_growth:.2f} times")
print(f"Central disc diameter: {0.3*length*1e3:.1f} mm")
print("Disc conductivity/surroundings: 0.5")
print(f"Disc change of both readings: {100*(d1/r1-1):+.2f} %")
print(f"Conductivity anisotropy ratio: {anisotropy:.1f}")
print(f"Edge-axis reading 1: {float(s1)*sheet/1e3:.4f} kilohm")
print(f"Edge-axis reading 2: {float(s2)*sheet/1e3:.4f} kilohm")
print(f"Diagonal-axis reading 1/Rs: {g1:.6f}")
print(f"Diagonal-axis reading 2/Rs: {g2:.6f}")
print(f"Mean free path: {mean_path*1e9:.1f} nm")
print(f"Mean free path/film side: {mean_path/length:.2e}")
print(f"Temperature: {temperature:.0f} K")
print(f"Rough Fermi velocity: {fermi_velocity:.1e} m/s")
print(f"Fermi energy: {fermi_energy:.4f} eV")
print(f"Thermal energy: {thermal_energy:.4f} eV")
print(f"Joule power with 1 mm pads: {power*1e6:.3f} microwatt")
print(f"Oxide thickness: {oxide_thickness*1e9:.0f} nm")
print(f"Rough oxide conductivity: {oxide_conductivity:.1f} W/(m K)")
print(f"Average temperature drop in oxide: {oxide_drop:.2e} K")
print("every check passed")
```

Output:

```
Each measured reading: 1.000 kilohm
Drive current: 10.0 microampere
Measured voltage: 10.00 mV
ln 2: 0.693147
Factor pi/ln 2: 4.532360
Sheet resistance: 4.5324 kilohm per square
Reading/Rs, closed result: 0.22063560
Reading/Rs, one series term: 0.22049845
Reading/Rs, two series terms: 0.22063545
Reading 1/Rs, finite elements: 0.220608
Reading 2/Rs, finite elements: 0.220608
Finite-element cells per side: 120
Mapped side length: 2.622058 (dimensionless)
Film side: 10.0 mm
Chosen carrier density: 1.00e+12 cm^-2
Inferred mobility: 1377 cm2/Vs
Pad side: 1 mm
  Rs correction at fixed reading: +0.332 %
Pad side: 2 mm
  Rs correction at fixed reading: +5.411 %
Pad effect growth, 1 to 2 mm: 15.49 times
Central disc diameter: 3.0 mm
Disc conductivity/surroundings: 0.5
Disc change of both readings: +14.17 %
Conductivity anisotropy ratio: 1.2
Edge-axis reading 1: 0.7401 kilohm
Edge-axis reading 2: 1.3172 kilohm
Diagonal-axis reading 1/Rs: 0.220608
Diagonal-axis reading 2/Rs: 0.220608
Mean free path: 16.1 nm
Mean free path/film side: 1.61e-06
Temperature: 300 K
Rough Fermi velocity: 1.0e+06 m/s
Fermi energy: 0.1167 eV
Thermal energy: 0.0259 eV
Joule power with 1 mm pads: 0.976 microwatt
Oxide thickness: 300 nm
Rough oxide conductivity: 1.4 W/(m K)
Average temperature drop in oxide: 2.09e-09 K
every check passed
```
